# Ballistic heat conductance of a free sheet: flexural versus in-plane phonons: test program

```python
# Result under test: ballistic thermal conductance per width of a free sheet.
#   flexural branch, omega = b q^2 : G/W = Gamma(7/2) zeta(5/2) kB^(5/2) T^(3/2)
#                                         / (2 pi^2 hbar^(3/2) b^(1/2))
#   in-plane branch, omega = c q   : G/W = 6 zeta(3) kB^3 T^2 / (2 pi^2 hbar^2 c)
# Symbols: T temperature, W width, q wavenumber, omega angular frequency,
# b = sqrt(bending rigidity / mass per area), c sound speed.
# The parameters are round values in the regime of graphene. SI units inside.
import numpy as np
from math import gamma, pi, sqrt, log
from scipy.constants import hbar, h, k as kB, e as charge
from scipy.special import zeta, spence

rigidity = 1.4 * charge
density = 7.6e-7
c_long, c_trans = 21e3, 14e3
period = 0.246e-9
b = sqrt(rigidity / density)
T0 = 10.0
to_nW_um = 1e3                      # W/(K m) to nW/(K um)


def close(value, reference, tolerance):
    return abs(value / reference - 1) < tolerance


def gauss_unit(n):
    nodes, weights = np.polynomial.legendre.leggauss(n)
    return (nodes + 1) / 2, weights / 2


def closed_flexural(T):
    return (gamma(3.5) * zeta(2.5) * kB**2.5 * T**1.5
            / (2 * pi**2 * hbar**1.5 * sqrt(b)))


def closed_linear(T, c):
    return 6 * zeta(3) * kB**3 * T**2 / (2 * pi**2 * hbar**2 * c)


def closed_inplane(T):
    return closed_linear(T, c_long) + closed_linear(T, c_trans)


def spectral_conductance(q_of_omega, T):
    """One-dimensional frequency integral for an isotropic branch."""
    u, w = gauss_unit(500)
    x = 60 * u**2
    kernel = (x / 2 / np.sinh(x / 2))**2
    q = q_of_omega(kB * T * x / hbar)
    return kB**2 * T / (2 * pi**2 * hbar) * np.sum(w * 120 * u * kernel * q)


def plane_conductance(omega, T, q_max):
    """Definition: net flux of forward phonons from two baths, q-plane sum."""
    u, w = gauss_unit(400)
    q_axis, w_axis = q_max * u**2, 2 * q_max * u * w
    qx, qy = q_axis[:, None], q_axis[None, :]
    q = np.hypot(qx, qy)
    step = 1e-4 * q
    vx = (omega(np.hypot(qx + step, qy))
          - omega(np.hypot(qx - step, qy))) / (2 * step)
    energy = hbar * omega(q)
    dT = 1e-3 * T
    hot = 1 / np.expm1(energy / (kB * (T + dT)))
    cold = 1 / np.expm1(energy / (kB * (T - dT)))
    flux = energy * vx * (hot - cold) / (2 * dT)
    return 2 * (w_axis @ flux @ w_axis) / (2 * pi)**2   # both signs of qy


# --- Tilt invariance makes the out-of-plane dispersion quadratic ---
def ring_eigenvalues(k1, k2, sites=60):
    identity = np.eye(sites)
    matrix = np.zeros((sites, sites))
    for distance, spring in ((1, k1), (2, k2)):
        matrix += spring * (2 * identity - np.roll(identity, distance, 0)
                            - np.roll(identity, -distance, 0))
    return np.linalg.eigvalsh(matrix)


free = ring_eigenvalues(1.0, -0.25)      # sum of spring * distance^2 is zero
pinned = ring_eigenvalues(1.0, 0.0)      # a tilt costs energy
ratio_free = sqrt(free[3] / free[1])
ratio_pinned = sqrt(pinned[3] / pinned[1])
assert close(ratio_free, 4, 0.01) and close(ratio_pinned, 2, 0.01)
assert close(free[1], 0.25 * (2 * pi / 60)**4, 0.01)

# --- Flux definition against closed forms, and exponents on a fixed grid ---
omega_top = 50 * kB * T0 / hbar
q_top = sqrt(omega_top / b)


def flexural(q):
    return b * q**2


plane_F = plane_conductance(flexural, T0, q_top)
plane_F_half = plane_conductance(flexural, T0 / 2, q_top)
exponent_F = log(plane_F / plane_F_half) / log(2)
assert close(plane_F, closed_flexural(T0), 1e-4)
assert abs(exponent_F - 1.5) < 1e-3
plane_in, plane_in_half = 0.0, 0.0
for c in (c_long, c_trans):
    full = plane_conductance(lambda q: c * q, T0, omega_top / c)
    half = plane_conductance(lambda q: c * q, T0 / 2, omega_top / c)
    assert close(full, closed_linear(T0, c), 1e-4)
    plane_in += full
    plane_in_half += half
exponent_in = log(plane_in / plane_in_half) / log(2)
assert abs(exponent_in - 2) < 1e-3

# --- Formal temperature at which the two contributions are equal ---
slowness = 1 / c_long + 1 / c_trans
T_equal = (hbar / (kB * b * slowness**2)
           * (gamma(3.5) * zeta(2.5) / (6 * zeta(3)))**2)
assert close(spectral_conductance(lambda w: np.sqrt(w / b), T_equal),
             spectral_conductance(lambda w: w * slowness, T_equal), 1e-6)


# --- Finite width: sum over transverse channels, periodic across the width ---
def channel_integral(y):
    """Integral of x^2 e^x/(e^x-1)^2 from y to infinity."""
    z = np.exp(-y)
    gap = -np.expm1(-y)
    return y**2 * z / gap - 2 * y * np.log(gap) + 2 * spence(gap)


def strip_conductance(omega, T, width):
    q_transverse = 2 * pi * np.arange(1, 5001) / width
    y = hbar * omega(q_transverse) / (kB * T)
    total = channel_integral(1e-12) + 2 * np.sum(channel_integral(y))
    return kB**2 * T / h * total


width = 1e-6
strip_F = strip_conductance(flexural, T0, width)
strip_in = sum(strip_conductance(lambda q: c * q, T0, width)
               for c in (c_long, c_trans))
assert close(strip_F, closed_flexural(T0) * width, 5e-4)
assert close(strip_in, closed_inplane(T0) * width, 5e-4)
quantum = pi**2 * kB**2 * T0 / (3 * h)
assert close(strip_conductance(lambda q: c_trans * q, 0.01, width),
             quantum * 0.01 / T0, 1e-8)
T_width_F = hbar * b * (2 * pi / width)**2 / kB
T_width_trans = hbar * c_trans * 2 * pi / width / kB

# --- Elastic constants of the sheet from its sound speeds ---
C11, C66 = density * c_long**2, density * c_trans**2
C12 = C11 - 2 * C66
stiffness = np.array([[C11, C12], [C12, C11]])
young = 1 / np.linalg.inv(stiffness)[0, 0]
assert close(young, 4 * C66 * (1 - C66 / C11), 1e-10)
tension_per_strain = (stiffness @ np.ones(2))[0]
assert close(tension_per_strain, 2 * density * (c_long**2 - c_trans**2), 1e-10)


# --- Residual tension ---
def tense_q(omega, s2):
    return np.sqrt(2 * omega**2 / (s2 + np.sqrt(s2**2 + 4 * b**2 * omega**2)))


tension_rows = []
for strain in (1e-4, 1e-3):
    s2 = tension_per_strain * strain / density
    T_cross = hbar * s2 / (b * kB)
    G_tense = spectral_conductance(lambda w: tense_q(w, s2), T0)
    direct = plane_conductance(lambda q: np.sqrt(b**2 * q**4 + s2 * q**2),
                               T0, q_top)
    assert close(G_tense, direct, 1e-4)
    T_cold = 1e-3 * T_cross
    G_cold = spectral_conductance(lambda w: tense_q(w, s2), T_cold)
    G_cold2 = spectral_conductance(lambda w: tense_q(w, s2), 2 * T_cold)
    assert close(G_cold, closed_linear(T_cold, sqrt(s2)), 1e-3)
    cold_exponent = log(G_cold2 / G_cold) / log(2)
    assert abs(cold_exponent - 2) < 1e-3
    tension_rows.append((strain, tension_per_strain * strain, T_cross,
                         100 * (G_tense / closed_flexural(T0) - 1),
                         cold_exponent))


# --- Lattice slowing: q replaced by (2/period) sin(q period/2) in omega ---
def lattice_q(continuum_q):
    s = continuum_q * period / 2
    return np.where(s < 1, 2 / period * np.arcsin(np.minimum(s, 1)), 0.0)


def lattice_omega(q):
    inside = np.minimum(q, pi / period)
    return b * (2 / period * np.sin(inside * period / 2))**2


lattice_F = spectral_conductance(lambda w: lattice_q(np.sqrt(w / b)), T0)
lattice_in = sum(spectral_conductance(lambda w: lattice_q(w / c), T0)
                 for c in (c_long, c_trans))
assert close(lattice_F, plane_conductance(lattice_omega, T0, q_top), 1e-3)
shift_lattice_F = 100 * (lattice_F / closed_flexural(T0) - 1)
shift_lattice_in = 100 * (lattice_in / closed_inplane(T0) - 1)

# --- Scattering: diffusive-limit resistance over ballistic resistance ---
u, w = gauss_unit(400)
theta = pi * (u - 0.5)
forward_flux = np.sum(w * pi * np.cos(theta)) / (2 * pi)
diffusive_flux = 2 * np.sum(w * pi * np.cos(theta)**2) / (2 * pi)
assert close(forward_flux / diffusive_flux, 2 / pi, 1e-10)
length, free_path = 1e-6, 20e-6
added_resistance = 2 * length / (pi * free_path)

# --- Classical one-loop stiffening of the bending rigidity at thermal q ---
t, wt = gauss_unit(300)
angle, wa = pi * t, 2 * pi * wt
loop = 0.0
for radius, weight in ((t, wt), (1 / t, wt / t**2)):
    r, a = radius[:, None], angle[None, :]
    integrand = r * np.sin(a)**4 / (1 + r**2 - 2 * r * np.cos(a))**2
    loop += weight @ integrand @ wa / (2 * pi)**2
assert close(loop, 3 / (16 * pi), 1e-3)
q_thermal = sqrt(kB * T0 / (hbar * b))
stiffening = 3 * young * kB * T0 / (16 * pi * rigidity**2 * q_thermal**2)
shift_anharmonic = 100 * ((1 + stiffening)**-0.25 - 1)

# --- Printed numbers ---
print(f"bending rigidity = {rigidity / charge:.2f} eV")
print(f"mass per area = {density * 1e6:.2f} mg/m2")
print(f"longitudinal, transverse speed = {c_long/1e3:.0f}, {c_trans/1e3:.0f} km/s")
print(f"lattice period = {period * 1e9:.3f} nm")
print(f"b = sqrt(rigidity/density) = {b:.4e} m2/s")
print(f"ring frequency ratio, q doubled, tilt free = {ratio_free:.3f}")
print(f"ring frequency ratio, q doubled, tilt costly = {ratio_pinned:.3f}")
print(f"Gamma(7/2) zeta(5/2) = {gamma(3.5) * zeta(2.5):.4f}")
print(f"6 zeta(3) = {6 * zeta(3):.4f}")
print(f"flux-integral exponent, flexural = {exponent_F:.4f}")
print(f"flux-integral exponent, in-plane = {exponent_in:.4f}")
print(f"flux integral at 10 K, flexural = {plane_F*to_nW_um:.4f} nW/(K um)")
print(f"flux integral at 10 K, in-plane = {plane_in*to_nW_um:.4f} nW/(K um)")
print(f"longitudinal at 10 K = {closed_linear(T0,c_long)*to_nW_um:.4f} nW/(K um)")
print(f"transverse at 10 K = {closed_linear(T0,c_trans)*to_nW_um:.4f} nW/(K um)")
print("T (K); flexural, in-plane, total in nW/(K um); ratio; total exponent")
for T in (5.0, 10.0, 20.0):
    GF, GI = closed_flexural(T), closed_inplane(T)
    up = closed_flexural(1.001 * T) + closed_inplane(1.001 * T)
    down = closed_flexural(0.999 * T) + closed_inplane(0.999 * T)
    slope = log(up / down) / log(1.001 / 0.999)
    print(f"{T:.0f}; {GF*to_nW_um:.4f}, {GI*to_nW_um:.4f}, "
          f"{(GF+GI)*to_nW_um:.4f}; {GF/GI:.3f}; {slope:.3f}")
print(f"formal equality temperature = {T_equal:.0f} K")
print(f"flexural q at hbar omega = kB T, 10 K = {q_thermal*1e-9:.3f} 1/nm")
print(f"flexural wavelength there = {2*pi/q_thermal*1e9:.2f} nm")
print(f"transverse wavelength there = {h*c_trans/(kB*T0)*1e9:.1f} nm")
print(f"2D Young modulus = {young:.1f} N/m")
for strain, tension, T_cross, shift, cold_exponent in tension_rows:
    print(f"strain {strain:.0e}: tension = {tension:.4f} N/m")
    print(f"  tension crossover temperature = {T_cross:.3f} K")
    print(f"  flexural conductance shift at 10 K = {shift:.2f} %")
    print(f"  exponent far below crossover = {cold_exponent:.3f}")
print(f"lattice slowing shift at 10 K, flexural = {shift_lattice_F:.2f} %")
print(f"lattice slowing shift at 10 K, in-plane = {shift_lattice_in:.3f} %")
print(f"strip width = {width * 1e6:.1f} um")
print(f"channel sum at 10 K, flexural = {strip_F * 1e9:.4f} nW/K")
print(f"channel sum at 10 K, in-plane = {strip_in * 1e9:.4f} nW/K")
print(f"first-channel temperature, flexural = {T_width_F * 1e3:.4f} mK")
print(f"first-channel temperature, transverse = {T_width_trans:.3f} K")
print(f"one conductance quantum at 10 K = {quantum * 1e9:.5f} nW/K")
print(f"one quantum / flexural strip = {100 * quantum / strip_F:.2f} %")
print(f"two quanta / in-plane strip = {200 * quantum / strip_in:.2f} %")
print(f"length, assumed free path = {length*1e6:.0f}, {free_path*1e6:.0f} um")
print(f"diffusive-limit / ballistic resistance = {100 * added_resistance:.1f} %")
print(f"one-loop rigidity increase at thermal q = {100 * stiffening:.2f} %")
print(f"resulting flexural conductance shift = {shift_anharmonic:.2f} %")
print("verified")
```

It prints:

```
bending rigidity = 1.40 eV
mass per area = 0.76 mg/m2
longitudinal, transverse speed = 21, 14 km/s
lattice period = 0.246 nm
b = sqrt(rigidity/density) = 5.4327e-07 m2/s
ring frequency ratio, q doubled, tilt free = 3.989
ring frequency ratio, q doubled, tilt costly = 1.997
Gamma(7/2) zeta(5/2) = 4.4582
6 zeta(3) = 7.2123
flux-integral exponent, flexural = 1.5000
flux-integral exponent, in-plane = 2.0000
flux integral at 10 K, flexural = 6.3375 nW/(K um)
flux integral at 10 K, in-plane = 1.0294 nW/(K um)
longitudinal at 10 K = 0.4117 nW/(K um)
transverse at 10 K = 0.6176 nW/(K um)
T (K); flexural, in-plane, total in nW/(K um); ratio; total exponent
5; 2.2407, 0.2573, 2.4980; 8.707; 1.552
10; 6.3375, 1.0294, 7.3669; 6.157; 1.570
20; 17.9253, 4.1174, 22.0427; 4.354; 1.593
formal equality temperature = 379 K
flexural q at hbar omega = kB T, 10 K = 1.552 1/nm
flexural wavelength there = 4.05 nm
transverse wavelength there = 67.2 nm
2D Young modulus = 331.0 N/m
strain 1e-04: tension = 0.0372 N/m
  tension crossover temperature = 0.689 K
  flexural conductance shift at 10 K = -1.21 %
  exponent far below crossover = 2.000
strain 1e-03: tension = 0.3724 N/m
  tension crossover temperature = 6.889 K
  flexural conductance shift at 10 K = -9.58 %
  exponent far below crossover = 2.000
lattice slowing shift at 10 K, flexural = 1.93 %
lattice slowing shift at 10 K, in-plane = 0.030 %
strip width = 1.0 um
channel sum at 10 K, flexural = 6.3375 nW/K
channel sum at 10 K, in-plane = 1.0294 nW/K
first-channel temperature, flexural = 0.1638 mK
first-channel temperature, transverse = 0.672 K
one conductance quantum at 10 K = 0.00946 nW/K
one quantum / flexural strip = 0.15 %
two quanta / in-plane strip = 1.84 %
length, assumed free path = 1, 20 um
diffusive-limit / ballistic resistance = 3.2 %
one-loop rigidity increase at thermal q = 2.25 %
resulting flexural conductance shift = -0.55 %
verified
```
